# Dispersion Coefficients from TDHF and TDDFT Response at Imaginary Frequency

Two closed-shell molecules far apart attract through correlated fluctuations of their dipoles. Where overlap and retardation are both negligible, this dispersion part of the energy, averaged over orientations, is $-C_6/R^6$ to leading order in $1/R$. For polar molecules, induction and the interaction of permanent dipoles come in addition. This problem obtains $C_6$ from time-dependent Hartree-Fock (TDHF) or adiabatic time-dependent density functional theory (TDDFT), and applies the result to LiF.

Gaussian units are used, and the electron charge is $-e$. Nuclei are fixed and orbitals are real. Indices $i,j$ denote occupied spatial orbitals, $a,b$ virtual ones, and $p,q,r,s$ any. Orbital energies are $\varepsilon_p$. The pair integrals are

$$(pq|rs)=\iint \phi_p(\mathbf r)\phi_q(\mathbf r)\frac{e^2}{|\mathbf r-\mathbf r'|}\phi_r(\mathbf r')\phi_s(\mathbf r')\,d\mathbf r\,d\mathbf r' .$$

The same bracket with $f_{xc}$ in the middle has $e^2/|\mathbf r-\mathbf r'|$ replaced by $f_{xc}(\mathbf r,\mathbf r')=\delta^2E_{xc}/\delta n(\mathbf r)\delta n(\mathbf r')$, where $E_{xc}$ is the semilocal part of the functional, taken here to depend on the density and its gradient only (LDA or GGA), so that its potential is multiplicative. A fraction $c_x$ of exact exchange is added. TDHF has $c_x=1$ and $f_{xc}=0$.

## (a) A real field for an imaginary frequency

**Question.** Which real, time-dependent field measures the polarizability at frequency $iu$, with $u>0$?

**Solution.** Linear, causal response has the form

$$\mu(t)=\int_0^\infty \chi(\tau)F(t-\tau)\,d\tau,\qquad \alpha(\omega)=\int_0^\infty\chi(\tau)e^{i\omega\tau}d\tau .$$

Insert the growing field $F(t)=Fe^{ut}$:

$$\mu(t)=Fe^{ut}\int_0^\infty\chi(\tau)e^{-u\tau}d\tau=\alpha(iu)\,Fe^{ut},$$

because $e^{i(iu)\tau}=e^{-u\tau}$. The field and the dipole are real, so $\alpha(iu)$ is real. Nothing oscillates, and no resonance is met if the ground state is stable.

## (b) The linearized equation of motion

**Question.** Let $\rho$ be the density matrix of one spin, equal for both spins. Linearize $i\hbar\dot\rho=[\mathcal F(\rho),\rho]$ and identify the matrices that couple the occupied-virtual pairs.

**Solution.** The density is $n=2\sum_{rs}\rho_{rs}\phi_r\phi_s$. A change $\delta\rho$ therefore changes the mean-field operator by

$$\delta\mathcal F_{pq}=h_{pq}+\sum_{rs}\left[2(pq|rs)+2(pq|f_{xc}|rs)-c_x(pr|qs)\right]\delta\rho_{rs}.$$

The factors 2 count both spins; exchange acts within one spin. A field along axis $l$ adds the energy $+e\,r_lF$ per electron, so $h_{ia}=-d_{l,ia}F$ with $d_{l,ia}=-e\langle i|r_l|a\rangle$. The common factor $e^{ut}$ is understood. The kernel is adiabatic: $f_{xc}$ does not depend on frequency.

To first order,

$$i\hbar\,\delta\dot\rho=[\mathcal F_0,\delta\rho]+[\delta\mathcal F,\rho_0],$$

where $\rho_0$ is 1 on occupied orbitals and 0 on virtual ones. For two occupied orbitals the second commutator is $\delta\mathcal F_{ij}-\delta\mathcal F_{ij}=0$; for two virtual ones both of its terms vanish. These blocks have no source. With growth $e^{ut}$ they obey $(i\hbar u-\varepsilon_p+\varepsilon_q)\delta\rho_{pq}=0$, so they are zero.

For the remaining block write $c_{ia}=\delta\rho_{ai}$, hence $\delta\rho_{ia}=c_{ia}^*$. Then

$$i\hbar\dot c_{ia}=(\varepsilon_a-\varepsilon_i)c_{ia}+\delta\mathcal F_{ai}.$$

In $\delta\mathcal F_{ai}$, the choice $r=b,\,s=j$ multiplies $c_{jb}$, and $r=j,\,s=b$ multiplies $c_{jb}^*$. In matrix form over pairs,

$$i\hbar\dot c=Ac+Bc^*+h,$$

$$A_{ia,jb}=\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)+2(ia|jb)+2(ia|f_{xc}|jb)-c_x(ij|ab),$$

$$B_{ia,jb}=2(ia|jb)+2(ia|f_{xc}|jb)-c_x(ib|ja).$$

Both matrices are real and symmetric. They describe singlet response, because the two spins move together.

## (c) The working equation

**Question.** Eliminate the imaginary part of $c$ and find $\alpha_{kl}(iu)$.

**Solution.** Put $c=P+iQ$ with real $P,Q$. Then $Ac+Bc^*=(A+B)P+i(A-B)Q$, while $i\hbar\dot c=i\hbar\dot P-\hbar\dot Q$. Since $\dot P=uP$ and $\dot Q=uQ$, the real and imaginary parts are

$$-\hbar uQ=(A+B)P+h,\qquad \hbar uP=(A-B)Q.$$

Multiply the first equation from the left by $A-B$. By the second, its left side becomes $-\hbar u(A-B)Q=-\hbar^2u^2P$. Therefore

$$\left[(A-B)(A+B)+\hbar^2u^2\right]P=-(A-B)h=(A-B)d_lF.$$

The induced dipole along $k$ is the sum over two spins and over both off-diagonal blocks:

$$\mu_k=2\sum_{ia}d_{k,ia}(c_{ia}+c_{ia}^*)=4\,d_k^TP .$$

Dividing by $F$ gives

$$\boxed{\alpha_{kl}(iu)=4\,d_k^T\left[(A-B)(A+B)+\hbar^2u^2\right]^{-1}(A-B)\,d_l}$$

This is a real linear system whose dimension is the number of pairs, half that of the system for $c$ and $c^*$ together. The order of the factors matters, since $A-B$ and $A+B$ do not commute in general.

In the difference

$$(A-B)_{ia,jb}=\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)-c_x\left[(ij|ab)-(ib|ja)\right]$$

the Coulomb and semilocal terms have cancelled. For a semilocal functional, $c_x=0$, it is the diagonal matrix of orbital gaps. At $u=0$ the formula reduces to $\alpha_{kl}(0)=4d_k^T(A+B)^{-1}d_l$.

## (d) Spectral form

**Question.** Assume that $A-B$ and $A+B$ are positive definite. Write $\alpha(iu)$ as a sum over excitation energies and transition dipoles.

**Solution.** Let $S=(A-B)^{1/2}$ be the symmetric positive root. Then

$$(A-B)(A+B)+\hbar^2u^2=S\left[S(A+B)S+\hbar^2u^2\right]S^{-1}.$$

Inverting this product and multiplying by $A-B=S^2$ from the right gives

$$\alpha_{kl}(iu)=4\,d_k^TS\left[S(A+B)S+\hbar^2u^2\right]^{-1}S\,d_l .$$

The matrix $S(A+B)S$ is symmetric and positive definite. It has orthonormal eigenvectors $Z_n$ with positive eigenvalues $\Omega_n^2$:

$$S(A+B)SZ_n=\Omega_n^2Z_n,\qquad \Omega_n=\hbar\omega_n .$$

Define

$$X_n+Y_n=\Omega_n^{-1/2}SZ_n,\qquad X_n-Y_n=\Omega_n^{1/2}S^{-1}Z_n .$$

Direct substitution gives $(A+B)(X_n+Y_n)=\Omega_n(X_n-Y_n)$ and $(A-B)(X_n-Y_n)=\Omega_n(X_n+Y_n)$. Half their sum and half their difference are the RPA equations

$$AX_n+BY_n=\Omega_nX_n,\qquad BX_n+AY_n=-\Omega_nY_n .$$

The normalization follows from $X_n^TX_n-Y_n^TY_n=(X_n+Y_n)^T(X_n-Y_n)=Z_n^TZ_n=1$.

With the transition dipole $D_{n,k}=\sqrt2\,d_k^T(X_n+Y_n)$ we have $d_k^TSZ_n=\sqrt{\Omega_n/2}\,D_{n,k}$. Hence

$$\alpha_{kl}(iu)=\sum_n\frac{2\Omega_nD_{n,k}D_{n,l}}{\Omega_n^2+\hbar^2u^2},\qquad \bar\alpha(iu)=\frac23\sum_n\frac{\Omega_n|D_n|^2}{\Omega_n^2+\hbar^2u^2},$$

where $\bar\alpha$ is one third of the trace. Each term of $\bar\alpha$, and of a diagonal component $\alpha_{kk}$, is non-negative and falls steadily with $u$; a term of an off-diagonal component can have either sign, and only its magnitude falls.

The positivity assumption has physical content. If $A-B$ is positive definite but $A+B$ has a negative eigenvalue, some $\Omega_n^2$ is negative. The ground determinant is then unstable, and if that mode carries a dipole, $\alpha(iu)$ has a pole at $\hbar u=|\Omega_n|$, on the path of the integral needed below.

## (e) Large $u$ and the quality of a basis

**Question.** What must $\alpha(iu)$ approach at large $u$ in a complete basis with $N$ electrons?

**Solution.** From (c), $\alpha_{xx}\to4d_x^T(A-B)d_x/(\hbar^2u^2)$. To evaluate the numerator, give every electron a momentum $\hbar k$ without a field: $\rho=U\rho_0U^\dagger$ with $U=e^{ikx}$. To first order $\delta\rho=ik[x,\rho_0]$, so $P=0$ and $Q_{ia}=k\langle i|x|a\rangle=-kd_{x,ia}/e$. By (c), with $h=0$, $\hbar\dot P=(A-B)Q$, and the dipole changes at the rate

$$\dot\mu_x=4d_x^T\dot P=-\frac{4k}{e\hbar}\,d_x^T(A-B)d_x .$$

The same rate follows directly. The density is unchanged by $U$, so the local potentials are too, and exact exchange transforms as $K\to UKU^\dagger$. Only the kinetic energy gains a term that matters, $\hbar kp_x/m$. To first order in $k$, $i\hbar\dot\rho=(\hbar k/m)[p_x,\rho_0]$, and

$$\dot\mu_x=-2e\,\mathrm{tr}(x\dot\rho)=-\frac{2ek}{im}\,\mathrm{tr}([x,p_x]\rho_0)=-\frac{2ek}{im}\,\frac{i\hbar N}{2}=-\frac{e\hbar kN}{m}.$$

Equating the two rates gives $4d_x^T(A-B)d_x=e^2\hbar^2N/m$. Thus $\alpha_{xx}(iu)\to Ne^2/(mu^2)$, the response of free electrons. Comparison with (d) gives the oscillator-strength sum

$$\frac{2m}{3\hbar^2e^2}\sum_n\Omega_n|D_n|^2=N .$$

A finite basis cannot represent $U$ fully, so a departure from $N$ signals incompleteness.

## (f) The dispersion coefficient

**Question.** Obtain $C_6$ for exact states, express it through $\bar\alpha(iu)$, and then insert the TDHF or TDDFT polarizability.

**Solution.** Let the distance $R$ be large compared with the molecules, so that overlap and higher multipoles are negligible, but small enough that retardation is too. With $z$ along the line of centres the coupling is

$$V=\sum_{ij}T_{ij}\mu_i^A\mu_j^B,\qquad T=\frac1{R^3}\,\mathrm{diag}(1,1,-2),$$

where $i,j$ are here Cartesian. Dispersion is the part of the second-order energy in which both molecules are excited:

$$E=-\sum_{m\in A}\sum_{n\in B}\frac{\left(\sum_{ij}T_{ij}D_{m,i}D_{n,j}\right)^2}{\Omega_m+\Omega_n},$$

with $\Omega$ and $D$ for the moment exact. Average over all orientations of each molecule independently, using $\langle D_iD_k\rangle=\delta_{ik}|D|^2/3$. The squared bracket becomes $|D_m|^2|D_n|^2\sum_{ij}T_{ij}^2/9$, and $\sum_{ij}T_{ij}^2=(1+1+4)/R^6=6/R^6$. Since $E=-C_6/R^6$,

$$C_6=\frac23\sum_{mn}\frac{|D_m|^2|D_n|^2}{\Omega_m+\Omega_n}\quad\text{(exact states)}.$$

The exact polarizability has the same spectral form as in (d). In the growing field the first-order amplitude of state $n$ obeys $i\hbar\dot c_n=\Omega_nc_n-D_nFe^{ut}$. So $c_n=D_nFe^{ut}/(\Omega_n-i\hbar u)$, and $2D_n\,\mathrm{Re}\,c_n$ gives the term $2\Omega_nD_n^2/(\Omega_n^2+\hbar^2u^2)$.

The link between the two is an integral. For $a\neq b$, both positive, partial fractions and $\int_0^\infty du/(a^2+\hbar^2u^2)=\pi/(2\hbar a)$ give

$$\int_0^\infty\frac{du}{(a^2+\hbar^2u^2)(b^2+\hbar^2u^2)}=\frac{\pi}{2\hbar}\,\frac{1/a-1/b}{b^2-a^2}=\frac{\pi}{2\hbar ab(a+b)},$$

and $a=b$ follows by continuity. Therefore

$$\frac{3\hbar}{\pi}\int_0^\infty\bar\alpha_A\bar\alpha_B\,du=\frac{3\hbar}{\pi}\cdot\frac49\sum_{mn}\Omega_m\Omega_n|D_m|^2|D_n|^2\,\frac{\pi}{2\hbar\Omega_m\Omega_n(\Omega_m+\Omega_n)} .$$

The prefactor is $3\cdot\frac49\cdot\frac12=\frac23$, so the right side is the exact $C_6$. This is the Casimir-Polder formula,

$$C_6=\frac{3\hbar}{\pi}\int_0^\infty\bar\alpha_A(iu)\bar\alpha_B(iu)\,du .$$

For an approximate theory, this formula with the approximate $\bar\alpha$ defines $C_6$. The RPA form in (d) has the same dependence on $u$, so the same integral gives

$$\boxed{C_6=\frac23\sum_{m\in A}\sum_{n\in B}\frac{|D_m|^2|D_n|^2}{\Omega_m+\Omega_n}}$$

with $\Omega$ and $D$ now the RPA quantities. The frequency integral has been done analytically; the errors of the basis and of the mean-field theory remain. For polar molecules, induction and the interaction of permanent dipoles are separate and are not contained in $C_6$.

The sum needs all modes. If they are not wanted, the linear system of (c) is solved at a few values of $u$ and the integral is done numerically.

## (g) Two LiF molecules

**Question.** Evaluate $C_6$ for two LiF molecules at a chosen bond length of 1.60 Å. How much do the basis, the functional and the coupling matter?

**Solution.** In the def2-SVPD basis there are 174 pairs. TDHF gives static polarizabilities of 6.928 bohr³ across the bond and 7.191 bohr³ along it, so

$$\bar\alpha(0)=\frac{2(6.928)+7.191}{3}=7.016\ \text{bohr}^3 .$$

The three levels compare as follows.

| Level | $\Omega_1$ (hartree) | $\bar\alpha(0)$ (bohr³) | $C_6$ (hartree bohr⁶) |
|---|---|---|---|
| TDHF | 0.304 | 7.02 | 26.7 |
| PBE0 | 0.206 | 9.35 | 36.8 |
| PBE | 0.165 | 10.98 | 43.6 |

In other units the TDHF values are 1.04 Å³ and 15.9 eV Å⁶.

**One mode.** The TDHF mode at 1.0423 hartree has $|D|^2=0.8932\ e^2\,\text{bohr}^2$. Paired with the same mode on the other molecule it gives

$$\frac23\cdot\frac{0.8932^2}{2(1.0423)}=0.255\ \text{hartree bohr}^6 .$$

Paired with all modes it supplies 9.70 % of $C_6$, or 2.59 hartree bohr⁶. Its part of $\bar\alpha(0)$ is $\frac23(0.8932/1.0423)=0.571$ bohr³, or 8.1 %. For the mode at 0.4730 hartree, with $|D|^2=0.3382\ e^2\,\text{bohr}^2$, the order is reversed: 6.8 % of $\bar\alpha(0)$ but 5.3 % of $C_6$. The formulas explain this. The ratio of a mode's share of $C_6$ to its share of $\bar\alpha(0)$ is proportional to $\sum_n|D_n|^2\Omega/(\Omega+\Omega_n)$, which grows with its energy $\Omega$. Counted in the same way, each mode of one molecule paired with all modes of the other, the modes above 1 hartree still carry about 35 % of the TDHF $C_6$. Dropping them on both molecules would lose more, since all terms are non-negative, so a sum over a few low excitations would be poor.

**Quadrature.** Gauss-Legendre nodes $t$ in $(-1,1)$ are mapped by $\hbar u=0.5\,(1+t)/(1-t)$ hartree. Four nodes give 26.717 and eight give 26.689 hartree bohr⁶, against 26.688 from the double sum. The four-node error is 0.1 % of $C_6$.

**Basis.** The TDHF oscillator-strength sum is 9.38 instead of 12. In def2-TZVPD it rises to 10.85, while $\bar\alpha(0)$ rises by 5 % to 7.36 bohr³ and $C_6$ by 7 % to 28.5 hartree bohr⁶. The second digit of $C_6$ already changes between the two bases, and two bases do not bound the remaining error. The extra digits quoted here serve only to compare numerical procedures within one basis.

**Functional.** The PBE value of $C_6$ exceeds the TDHF value by 63 %, far more than this change of basis. The comparison does not tell which is closer to experiment. All three levels also leave out vibration, rotation and relativity, and each treats correlation approximately or, in TDHF, omits it within the molecule's ground determinant.

**Coupling.** Two simplifications can be judged against the full result of each level. The uncoupled form keeps the orbital gaps alone; the other keeps $A$ and sets $B=0$.

| Level | Uncoupled | $B=0$ |
|---|---|---|
| TDHF | −6 % | +25 % |
| PBE0 | +22 % | +22 % |
| PBE | +41 % | +22 % |

For PBE the sign in the first column can be traced in part. With $c_x=0$, $S$ contains only orbital gaps, and the Coulomb term adds the positive semidefinite matrix $4S(ia|jb)S$ to $S(A+B)S$. Taken alone, this term cannot raise $\bar\alpha(iu)$ at any $u$: it screens the field. The $f_{xc}$ term modifies the effect, and the full PBE result stays below the uncoupled one. In TDHF the exchange term in $A$ has diagonal elements $-(ii|aa)$, which oppose the Coulomb term. The small net change of $C_6$ therefore does not show that the coupling itself is small.

The numerical check checks the working equation against real-time TDHF in a growing field, and the double sum against the zero-point energy of two dipole-coupled molecules.

## Values computed for the example and the checks

```
LiF bond length: 1.60 angstrom; electrons: 12
Small test basis 6-31G: 18 orbitals, 72 pairs
Test hbar*u: 0.50 hartree
TDHF alpha_zz(iu), real time: 2.582514 bohr^3
TDHF alpha_zz(iu), matrix:    2.582514 bohr^3
PBE0 alpha_zz(iu), potential: 3.42612 bohr^3
PBE0 alpha_zz(iu), matrix:    3.42612 bohr^3
C6 from zero-point shift, R = 15 bohr: 5.4628 hartree bohr^6
C6 from double sum, 6-31G: 5.4628 hartree bohr^6
Main basis def2-SVPD: 35 orbitals, 174 pairs
TDHF: lowest RPA energy 0.3038 hartree
TDHF: alpha(0) perp 6.928, par 7.191, mean 7.016 bohr^3
TDHF: mean alpha(0) = 1.040 angstrom^3
TDHF: C6 sum 26.6878, integral 26.6878 hartree bohr^6
TDHF: C6 = 15.947 eV angstrom^6
TDHF: C6 uncoupled 25.115, B=0 33.263 hartree bohr^6
TDHF: oscillator-strength sum 9.382
TDHF: largest off-diagonal |A-B| 0.19661 hartree
PBE: lowest RPA energy 0.1653 hartree
PBE: alpha(0) perp 10.590, par 11.763, mean 10.981 bohr^3
PBE: mean alpha(0) = 1.627 angstrom^3
PBE: C6 sum 43.5927, integral 43.5927 hartree bohr^6
PBE: C6 = 26.048 eV angstrom^6
PBE: C6 uncoupled 61.328, B=0 53.264 hartree bohr^6
PBE: oscillator-strength sum 9.285
PBE: largest off-diagonal |A-B| 0.00000 hartree
PBE0: lowest RPA energy 0.2064 hartree
PBE0: alpha(0) perp 9.072, par 9.898, mean 9.347 bohr^3
PBE0: mean alpha(0) = 1.385 angstrom^3
PBE0: C6 sum 36.8088, integral 36.8088 hartree bohr^6
PBE0: C6 = 21.994 eV angstrom^6
PBE0: C6 uncoupled 44.772, B=0 44.871 hartree bohr^6
PBE0: oscillator-strength sum 9.311
PBE0: largest off-diagonal |A-B| 0.06067 hartree
TDHF finite-field alpha: perp 6.928, par 7.192 bohr^3
TDHF mean alpha(iu), hbar*u = 0.25 hartree: 5.9227 bohr^3
TDHF mean alpha(iu), hbar*u = 0.50 hartree: 4.4307 bohr^3
TDHF mean alpha(iu), hbar*u = 1.00 hartree: 2.5819 bohr^3
TDHF mean alpha(iu), hbar*u = 2.00 hartree: 1.1409 bohr^3
TDHF C6, 4 quadrature nodes: 26.716784 hartree bohr^6
TDHF C6, 8 quadrature nodes: 26.688915 hartree bohr^6
TDHF C6, 16 quadrature nodes: 26.687844 hartree bohr^6
TDHF mode 1.0423 hartree: |D|^2 0.8932 e^2 bohr^2, C6 share 9.70 %
TDHF mode 0.9354 hartree: |D|^2 0.8354 e^2 bohr^2, C6 share 9.61 %
TDHF mode 0.9354 hartree: |D|^2 0.8354 e^2 bohr^2, C6 share 9.61 %
TDHF mode 0.4730 hartree: |D|^2 0.3382 e^2 bohr^2, C6 share 5.28 %
TDHF mode 0.9846 hartree: |D|^2 0.3606 e^2 bohr^2, C6 share 4.04 %
TDHF mode 0.9846 hartree: |D|^2 0.3606 e^2 bohr^2, C6 share 4.04 %
TDHF C6 share of modes below 1 hartree: 64.7 %
TDHF def2-TZVPD: 57 orbitals, 306 pairs
TDHF def2-TZVPD: mean alpha(0) 7.357 bohr^3
TDHF def2-TZVPD: C6 28.498 hartree bohr^6
TDHF def2-TZVPD: oscillator-strength sum 10.847
```
